Worked problem: copper particles and a charged fibre

Problem. Neutral copper spheres of radius r_p = 0.2 µm are carried by air at U = 0.1 m/s across a long electret fibre of radius a = 10 µm. The fibre carries a uniform line charge λ = 2 × 10⁻¹⁰ C/m. Assume a gas viscosity μ = 1.8 × 10⁻⁵ Pa s, a slip correction C = 1.4 and perfectly conducting particles. Find the weak-field estimate of the single-fibre efficiency E: the number captured divided by the number approaching through a width 2a.

Premises. The air has permittivity ε0. Particles are dilute, r_p ≪ a, and capture means that a particle's centre reaches r = a. Inertia, gravity, Brownian motion and image forces are left out.

Step 1: the force

The fibre's field is λ/(2πε0 r). A sphere in it acquires the dipole 4πε0 β r_p³ × field, with β = (ε_r − 1)/(ε_r + 2). A perfect conductor is the limit ε_r → ∞, so β = 1.

Pause: does the force depend on the sign of λ?

No. The energy is −½ × dipole × field, which contains λ². Its negative gradient is

F_r = −β λ² r_p³/(π ε0 r³),

directed towards the fibre.

Step 2: the drift

Dividing by the drag coefficient 6πμ r_p/C gives an inward speed v_a (a/r)³, where

v_a = C β λ² r_p²/(6π² ε0 μ a³).

Step 3: the trajectory

Measure θ from the upstream axis. Describe creeping flow in a cell a ≤ r ≤ b around the fibre by ψ = U f(r) sin θ, with

u_r = −(1/r) ∂ψ/∂θ and u_θ = ∂ψ/∂r.

No slip requires f(a) = f′(a) = 0. Take f′ > 0 for a < r ≤ b, and f(b) = b. Particles enter the cell with the gas, and drift acts inside it. A particle entering at distance h from the axis then starts with ψ = U h.

Pause: gas keeps its ψ. What changes ψ for a particle?

The drift does. Along the path, dψ/dt = −v_a (a/r)³ u_θ and dθ/dt = u_θ/r, so

dψ/dθ = −v_a a³/r².

The last path to escape capture ends on the rear axis, where outward flow balances inward drift. There θ = π and ψ = 0. If this path enters at θ₀, its starting value is

ψ₀ = ∫ v_a a³/r² dθ, from θ₀ to π.

Pause: what happens to r and θ₀ when v_a/U → 0?

Since r ≥ a, ψ₀ ≤ π v_a a. Hence ψ/U → 0 along the path. This forces θ₀ → 0 and, at each fixed θ between 0 and π, r → a. The integrand never exceeds v_a a, so ψ₀/(v_a a) → π.

Paths on both sides give a captured width 2ψ₀/U. Dividing by 2a,

E = ψ₀/(U a) → π v_a/U for v_a ≪ U.

Step 4: the numbers

Units first: C²/(F/m × Pa s × m³) = J/(Pa s m²) = m/s.

v_a = 1.4 × 1 × (2 × 10⁻¹⁰ C/m)² × (2.00 × 10⁻⁷ m)² / [6π² × 8.854 × 10⁻¹² F/m × 1.8 × 10⁻⁵ Pa s × (1.00 × 10⁻⁵ m)³]
= 2.37 × 10⁻⁴ m/s.

With v_a/U = 0.00237, the weak-field formula gives the estimate

π v_a/U = π × (2.37 × 10⁻⁴ m/s)/(0.1 m/s) = 0.0075.

Answer: the weak-field limit gives 0.75 %. Because ψ₀ ≤ π v_a a, the limiting formula gives an upper bound on the model's efficiency.